# Ewald summation of Madelung constants for 2H, 3C and 4H stackings

## Definitions and conventions

The algebra is in atomic units; numbers are in eV and Å. Silicon carries the charge $+Z$ and carbon $-Z$, both as points. The energy per Si–C pair defines the Madelung constant $M$:

$$E=-\frac{MZ^2}{b},$$

where $b$ is the bond length. A larger $M$ means stronger binding. The macroscopic electric field is set to zero.

All stackings are built from one layer. Let $a$ be the lateral lattice constant, $A=\sqrt3a^2/2$ the area of the lateral cell, and $d=\sqrt{2/3}\,a$ the layer height. Layer $n$ has a lateral site $s_n$, which is A, B or C. Its Si plane is at height $nd$, and its C plane lies directly above at $nd+w$ with $w=3d/4$. With $\mathbf a_1,\mathbf a_2$ at 60°, the three sites are $0$, $(\mathbf a_1+\mathbf a_2)/3$ and $2(\mathbf a_1+\mathbf a_2)/3$. Neighbouring layers must have different sites. The sequences are AB for 2H, ABC for 3C and ABCB for 4H.

The vertical bond has $w^2=\tfrac{9}{16}\cdot\tfrac23a^2=\tfrac38a^2$. The other three bonds of a carbon ion lead to the next Si plane, $d/4$ higher and $a/\sqrt3$ to the side:

$$\frac{a^2}{3}+\frac{d^2}{16}=\frac{a^2}{3}+\frac{a^2}{24}=\frac{3a^2}{8}.$$

All four bonds therefore have the length $b=\sqrt{3/8}\,a$. First neighbours are the same in every stacking, and so are second-neighbour distances within a layer and to the next layer. The stackings first differ in how layers two apart are placed.

## The sum and its boundary condition

The Coulomb sum converges only conditionally, and the cell of a polar stacking has a dipole, so the order of summation matters. I define the sum by a pair interaction $g(r/R)/r$, where $g$ is smooth, flat near $g(0)=1$ and rapidly decaying, and let $R\to\infty$. Split it with a parameter $\alpha>0$:

$$\frac1r=\frac{\operatorname{erfc}(\alpha r)}{r}+\frac{\operatorname{erf}(\alpha r)}{r}.$$

The first part is short-ranged, so its cutoff can be removed at once. The second part is smooth at the origin and can be summed in reciprocal space. It is the potential of the unit Gaussian charge $(\alpha/\sqrt\pi)^3e^{-\alpha^2r^2}$, whose Fourier transform is $e^{-G^2/4\alpha^2}$. Poisson's equation, $G^2\hat\phi=4\pi\hat\rho$, gives

$$\hat\phi(G)=\frac{4\pi}{G^2}e^{-G^2/4\alpha^2},\qquad G\neq0.$$

For a cell of volume $\Omega$ with charges $q_i$ at $\mathbf r_i$, put $S(\mathbf G)=\sum_iq_ie^{i\mathbf G\cdot\mathbf r_i}$. Poisson summation turns the smooth part into

$$\frac12\sum_{ij}\sum_{\mathbf T}q_iq_j\,\phi(|\mathbf r_i-\mathbf r_j+\mathbf T|)=\frac1{2\Omega}\sum_{\mathbf G}\hat\phi(G)|S(\mathbf G)|^2 .$$

At finite $R$ the transform at $\mathbf G=0$ is finite, and it multiplies $|S(0)|^2=0$ because the cell is neutral. The term is zero before the limit is taken and stays zero. A periodic potential without a $\mathbf G=0$ part has no average field, which is the stated boundary condition.

The left side includes each ion acting on itself. Since $\operatorname{erf}(\alpha r)/r\to2\alpha/\sqrt\pi$ as $r\to0$, the amount to subtract is $\tfrac12\sum q_i^2\cdot2\alpha/\sqrt\pi$. The energy per cell is

$$E_{\rm cell}=\frac12\sum_{ij\mathbf T}{}^{'}q_iq_j\frac{\operatorname{erfc}(\alpha r_{ij\mathbf T})}{r_{ij\mathbf T}}+\frac{2\pi}{\Omega}\sum_{\mathbf G\ne0}\frac{|S(\mathbf G)|^2}{G^2}e^{-G^2/4\alpha^2}-\frac{\alpha}{\sqrt\pi}\sum_iq_i^2 .$$

The prime omits $i=j$ at $\mathbf T=0$, but keeps the periodic images of ion $i$.

## Pseudocode

```
input: sites s[0..L-1], alpha (2.5 for a = 1)
cell = a1, a2, L*d*z
for each layer n:
    add charge +1 at s[n] + n*d*z
    add charge -1 at s[n] + (n*d + w)*z
Rc = 6.5/alpha;  Gc = 13*alpha
real = 0
for ions i, j and translations T covering Rc:
    r = |r_i - r_j + T|
    if r > 0: real += q_i*q_j*erfc(alpha*r)/(2r)
recip = 0
for nonzero G covering Gc:
    S = sum_i q_i*exp(i G.r_i)
    recip += (2pi/Omega)*|S|^2*exp(-G^2/(4 alpha^2))/G^2
E = (real + recip - alpha/sqrt(pi)*sum_i q_i^2)/L
M = -b*E
```

The two cutoffs are matched: $\alpha^2R_c^2=G_c^2/4\alpha^2=42.25$, so both tails carry the factor $e^{-42.25}\approx4\times10^{-19}$. In an oblique cell the integers in $\mathbf T=\sum n_i\mathbf a_i$ are bounded by $|n_i|\le R_c|\mathbf b_i|/2\pi$, where $\mathbf b_i$ are the reciprocal vectors. A margin must be added because the ions are displaced from the cell origin.

## Cost, stability and failure modes

Let the cell hold $N$ ions at fixed density. With a neighbour list, each ion has a number of partners proportional to $\alpha^{-3}$, so the real part costs $N\alpha^{-3}$. The number of vectors $\mathbf G$ is about $\Omega G_c^3/6\pi^2\propto N\alpha^3$, and each needs $N$ phases, so the reciprocal part costs $N^2\alpha^3$. The two balance for $\alpha^3\propto N^{-1/2}$, and the total then grows as $N^{3/2}$. The plain double loop above grows at least as $N^2$, which is harmless for the cells used here: 4 to 14 ions, and up to 24 point charges when bond charges are added.

The result must not depend on $\alpha$. Replacing $\alpha a=2.5$ by 1.8 and by 3.5 changed $Ea/Z^2$ by at most $4.4\times10^{-16}$ for 2H, 3C and 4H. This tests the balance of the three terms, but not the boundary condition. For that, the pair sum was also done directly, without any splitting, with $g=e^{-(r/R)^8}$ and $R=12a$. The largest difference in $M$ was $1.4\times10^{-10}$.

Errors in $M$ must stay well below $4\times10^{-6}$. The constants differ by $3\times10^{-3}$, and the offset of 4H from the midpoint is $4\times10^{-6}$. An error of $10^{-5}$ in $M$ that varies between stackings leaves the order intact but destroys the second result.

A second danger is a mixed boundary condition. If the layers are summed as an open slab of complete Si–C layers, the polarization $P=Zw/\Omega_1$, with $\Omega_1=Ad$ the volume per pair, makes a field $-4\pi P$. The added energy per pair is

$$2\pi P^2\Omega_1=\frac{2\pi Z^2w^2}{\Omega_1}.$$

For the SiC example below this is 15.6 eV at $Z=1$. It is the same for every stacking cut in this way, so it cancels from differences, but it ruins a comparison in which one member has it and the other has not.

## Why the stackings differ

The Ewald sum gives numbers; a sum over planes gives the reason for their order. Averaged over the lateral cell, all stackings have the same charged planes at the same heights. Their differences come from lateral reciprocal vectors $\mathbf G\neq0$. From here on $\mathbf G$ is lateral.

One plane of unit charges at $z=0$ has potential components that obey

$$\left(\frac{d^2}{dz^2}-G^2\right)\phi_G=-\frac{4\pi}{A}\delta(z).$$

The decaying solution is $\phi_G=Ce^{-G|z|}$. Its slope jumps by $-2GC$, which must equal $-4\pi/A$; hence $C=2\pi/(AG)$.

Take two layers $m\ge2$ apart with lateral offset $\boldsymbol\Delta$. The Si–Si and C–C planes are $md$ apart and repel. The two Si–C combinations are $md+w$ and $md-w$ apart and have the opposite sign. The sum of the four factors is

$$e^{-Gmd}\left(2-e^{-Gw}-e^{Gw}\right)=-4e^{-Gmd}\sinh^2\frac{Gw}{2}.$$

Define $J_m$ as the energy for equal sites minus that for unequal sites:

$$J_m=-\frac{8\pi Z^2}{A}\sum_{\mathbf G\ne0}\frac{1-\cos\mathbf G\cdot\boldsymbol\Delta}{G}\,e^{-Gmd}\sinh^2\frac{3Gd}{8},\qquad\boldsymbol\Delta=\frac{\mathbf a_1+\mathbf a_2}{3}.$$

The two kinds of unequal pair have offsets $\pm\boldsymbol\Delta$, up to a lattice vector, and the cosine is the same for both. No term in the sum is negative and some are positive, so $J_m<0$: point charges prefer equal sites at every distance. The reason is that the attraction between the closest planes, C of the lower layer and Si of the upper, outweighs the rest when these ions are aligned.

The six shortest vectors have $G_1=4\pi/(\sqrt3a)$ and $1-\cos\mathbf G\cdot\boldsymbol\Delta=3/2$, which sum to 9. The prefactor becomes

$$\frac{8\pi}{A}\,\frac{9}{G_1}=\frac{16\pi}{\sqrt3a^2}\cdot\frac{9\sqrt3a}{4\pi}=\frac{36}{a},$$

so that, to leading order,

$$J_m\simeq-\frac{36Z^2}{a}\,e^{-mG_1d}\sinh^2\frac{3G_1d}{8}.$$

With $G_1d=5.924$, the exponential for $m=2$ is $7.16\times10^{-6}$ and the squared hyperbolic sine is 20.76. This gives $J_2\simeq-5.35\times10^{-3}Z^2/a$, in agreement with the full sum. Each further layer multiplies the coupling by about

$$\eta=e^{-G_1d}=0.00267.$$

Let $f_m$ be the fraction of layers with $s_{n+m}=s_n$. Neighbouring layers never have equal sites, so $m=1$ adds the same constant to all stackings, and

$$E=E_0+\sum_{m\ge2}J_mf_m .$$

Differences from this formula and from Ewald sums agreed to $6\times10^{-16}$ in $Ea/Z^2$ for 2H, 3C, 4H, 6H (ABCACB) and the irregular sequence ABCABAC.

## Why 2H is lowest

In 2H, $f_m=1$ for even $m$ and 0 for odd $m$. It gains all the even couplings, and I now show that no periodic stacking can do better.

Call a layer hexagonal if its two neighbours have equal sites, and cubic otherwise. The hexagonal fraction is $f_2$. If all $m-1$ layers between $n$ and $n+m$ are hexagonal, the sites alternate, and for odd $m$ the two ends differ. An equal pair at odd $m$ therefore needs a cubic layer in between. Each cubic layer can serve at most $m-1$ such pairs, so

$$f_m\le(m-1)(1-f_2),\qquad m\ \text{odd}.$$

Subtract the energy of 2H from that of any other stacking:

$$E-E_{2H}=\sum_{m\ \rm even}|J_m|(1-f_m)-\sum_{m\ \rm odd}|J_m|f_m .$$

Keep only $m=2$ in the first sum, whose terms are not negative, and insert the bound in the second:

$$E-E_{2H}\ge(1-f_2)\Big[|J_2|-\sum_{m\ \rm odd}(m-1)|J_m|\Big].$$

The odd sum is about $2\eta|J_2|$; numerically it is $0.00535\,|J_2|$. The bracket is positive, and equality requires $f_2=1$, which is 2H. In a scan of 682 layer sequences with periods from 2 to 10, evaluated with the layer formula, 2H was lowest and 3C highest. The count includes shifted and repeated versions of the same stacking.

## Why 4H is nearly midway

In 3C, $f_m=1$ if $m$ is a multiple of 3, and 0 otherwise. In ABCB every second layer is B, and the others alternate between A and C. Hence for 4H $f_m=0$ for odd $m$, $f_m=\tfrac12$ for $m=2,6,10,\dots$, and $f_m=1$ for $m=4,8,\dots$

The coefficient of $J_m$ in $E_{4H}-\tfrac12(E_{2H}+E_{3C})$ is the $f_m$ of 4H minus the average of the other two. It is $\tfrac12-\tfrac12=0$ for $m=2$, $-\tfrac12$ for $m=3$, $1-\tfrac12=\tfrac12$ for $m=4$ and $\tfrac12-1=-\tfrac12$ for $m=6$. Since $J_m=-|J_m|$,

$$E_{4H}-\frac{E_{2H}+E_{3C}}2=\frac12\left(|J_3|-|J_4|+|J_6|-\dots\right)>0.$$

The dominant coupling cancels because half of the layers in 4H are hexagonal. The full separation is $E_{3C}-E_{2H}=|J_2|-|J_3|+|J_4|+\dots$ With $|J_{m+1}|\simeq\eta|J_m|$, the position of 4H on the way from 2H to 3C is

$$x_{4H}\simeq\frac12+\frac{\eta-\eta^2}{2(1-\eta)}=\frac12+\frac\eta2=0.50134 .$$

The same count for 6H gives $f_2=f_3=\tfrac13$, so

$$x_{6H}\simeq\frac{2/3-\eta/3}{1-\eta}\simeq\frac23+\frac\eta3=0.6676 .$$

To first approximation the energy is thus linear in the fraction of hexagonal layers.

## Worked example: silicon carbide

Take the model lattice constant $a=3.08$ Å, chosen close to that of SiC, and the round model charge $Z=1$. Both are held fixed for all stackings. Then $b=1.886$ Å and $e^2/b=7.635$ eV. The Ewald sums give

- 2H: $M=1.641322$
- 4H: $M=1.639684$
- 6H: $M=1.639141$
- 3C: $M=1.638055$

For 2H, $E=-1.641322\times7.635=-12.53$ eV per pair. The separation of 2H and 3C is $0.003267\times7.635$ eV $=24.9$ meV, only 0.2% of the total. 4H lies 12.5 meV above 2H. Its position is

$$\frac{1.641322-1.639684}{0.003267}=0.501,$$

and at the full precision of the program 0.501337, as derived. For 6H the same ratio is 0.6676. The energies scale as $Z^2$: the 2H–3C separation is 6.2 meV for $Z=0.5$ and 99.8 meV for $Z=2$. The order and the positions do not depend on $Z$.

## What rigid point charges leave out

**Internal relaxation.** In 3C the tetrahedral symmetry forbids a force on the ions. In 2H it does not. Only $\sinh^2(Gw/2)$ depends on $w$, and its derivative is $(G/2)\sinh Gw$, so

$$\frac{dJ_m}{dw}=-\frac{4\pi Z^2}{A}\sum_{\mathbf G\neq0}(1-\cos\mathbf G\cdot\boldsymbol\Delta)\,e^{-Gmd}\sinh Gw .$$

The force on carbon in 2H is minus the difference of $dE/dw$ between 2H and 3C. It agreed with a central difference of Ewald energies within $2\times10^{-6}Z^2/a^2$. It is $f=0.060$ eV/Å and lengthens the vertical bond. A rough optical phonon energy of 0.098 eV gives, with the reduced mass, a force constant $K=19$ eV/Å². The shift is $f/K=0.003$ Å and the gain $f^2/2K=0.09$ meV.

**Electronic polarization.** Si and C feel opposite forces and have opposite charges, so both see the same field $F=-f/Z$ along the axis. If the local field has the Lorentz form, the polarization at zero macroscopic field is $(\varepsilon_\infty-1)F/4\pi$, and the energy per pair is $-(\varepsilon_\infty-1)\Omega_1F^2/8\pi$. With a rough $\varepsilon_\infty=6.5$ this lowers 2H by 1.1 meV.

**Axial ratio.** At fixed volume, let $\epsilon$ be the change of $\ln(c/a)$. The strains are $2\epsilon/3$ along the axis and $-\epsilon/3$ across it. For an isotropic shear modulus $\mu$, the elastic energy $\mu\Omega_1$ times the sum of squared strains is $\tfrac23\mu\Omega_1\epsilon^2$. The electrostatic slope in 2H is $h=0.173$ eV. Minimizing $h\epsilon+\tfrac23\mu\Omega_1\epsilon^2$ with a rough $\mu=190$ GPa gives $\epsilon=-3h/(4\mu\Omega_1)=-0.005$ and a gain of 0.46 meV.

These three effects were estimated separately, without their coupling and from the point-charge forces alone, so the displacements in real SiC can differ in size and sign. Within the model each effect lowers 2H and vanishes in 3C by symmetry, so they widen the separation of these two. The corresponding gains of 4H were not computed.

**Vibrations.** At a rough growth temperature of 2500 K, $kT=215$ meV exceeds the phonon energies. The classical free energy of the six modes per pair then differs between stackings by $6kT$ times the difference of the mean logarithmic frequency. To cancel the 12.5 meV between 4H and 2H, the frequencies of 4H would have to be lower by $12.5/(6\times215)=1.0\%$ on average.

**Bond charge.** Valence charge in SiC is partly concentrated in the bonds. Put $-x$ at each bond centre and add $+2x$ to each ion, which keeps the cell neutral. Inversion exchanges the roles of Si and C and reverses the stacking, and for 2H, 3C and 4H the reversed stacking is the same one. The energy is therefore even in $Z$ and has no term in $Zx$; the correction is proportional to $x^2$. At $x=0.5$ the 2H–3C separation falls from 24.9 to 24.3 meV, and at $x=1$ to 22.2 meV. No reversal occurs for $x$ between 0 and 2. This holds for $Z=1$. For other charges the separation is about $24.9Z^2-2.7x^2$ meV, so a reversal needs $x\approx3.0Z$. At $Z=0.5$ it would occur at $x\approx1.5$. These results hold only for charges exactly at the bond centres. In SiC the bond charge lies nearer to carbon; the inversion argument then fails, a term in $Zx$ appears, and the separation can change much more than the numbers above suggest.

## Comparison with real SiC

Wafers for power and radio-frequency devices are mostly 4H, with 6H also made; 2H is not a wafer material. The electrostatic order does not predict this. Growth depends on kinetics as well as on energy, but if 4H is also the more stable of the two, the omitted terms must favour it over 2H by more than 12.5 meV per pair at $Z=1$, and by four times that at $Z=2$. The assumption that fails is that the energy is that of fixed charges: kinetic, exchange and correlation energies, and the redistribution of valence charge with stacking, are absent. To reverse the order of 2H and 4H at $Z=1$, their sum needs to differ between the two stackings by only about 0.1% of the 12.5 eV Madelung energy. The sums are a sound test of an Ewald code and a measure of one contribution, not a ranking of polytypes. The complete values are in the numerical output.

## Values computed for the example and the checks

```
a = 3.08 A, bond b = 1.8861 A, d = 2.5148 A
volume per pair = 20.660 A^3, model charge Z = 1 e
e^2/b = 7.6346 eV
M(2H) = 1.64132163, E = -12.53081 eV per pair
M(4H) = 1.63968397, E = -12.51831 eV per pair
M(6H) = 1.63914099, E = -12.51416 eV per pair
M(3C) = 1.63805505, E = -12.50587 eV per pair
M(2H) by direct sum = 1.64132163
M(4H) by direct sum = 1.63968397
M(3C) by direct sum = 1.63805505
largest change with splitting (E a/e^2) = 4.4e-16
largest direct-Ewald difference in M = 1.4e-10
largest layer-law error (E a/e^2) = 5.9e-16
M(2H)-M(3C) = 0.00326657
M(4H)-mean of 2H and 3C = -4.367e-06
4H position from 2H (0) to 3C (1) = 0.501337
G1*d = 5.9238, exp(-G1 d)/2 = 0.001337
J_2 = -5.3486e-03 e^2/a = -2.501e+01 meV
J_3 = -1.4302e-05 e^2/a = -6.687e-02 meV
J_4 = -3.8257e-08 e^2/a = -1.789e-04 meV
sum over odd m of (m-1)|J_m|/|J_2| = 0.00535
stackings scanned, periods 2 to 10 = 682
E(4H)-E(2H) = 12.503 meV per pair
E(3C)-E(2H) = 24.939 meV per pair
E(3C)-E(2H) for Z = 0.5 : 6.23 meV per pair
E(3C)-E(2H) for Z = 2.0 : 99.76 meV per pair
Neglected effects, 2H, rough inputs:
eps_inf = 6.5, TO energy = 0.098 eV, shear = 190.0 GPa
force on C along +c in 2H = 0.06016 eV/A
electronic polarization gain = 1.136 meV per pair
optical force constant = 19.33 eV/A^2
C-Si shift = 0.00311 A, gain = 0.0936 meV
slope dE/dln(c/a) in 2H = 0.17338 eV per pair
relative c/a change = -0.005307, gain = 0.4601 meV
kT at 2500 K = 215.43 meV
mean ln-frequency shift offsetting 4H-2H = 0.00967
Bond charge x (e per bond): E(4H)-E(2H), E(3C)-E(2H) in meV
x = 0.00 : 12.50, 24.94
x = 0.10 : 12.49, 24.91
x = 0.25 : 12.42, 24.77
x = 0.50 : 12.17, 24.27
x = 1.00 : 11.15, 22.25
x where E(4H) = E(2H), between 0 and 2 e: none
x where E(3C) = E(2H), between 0 and 2 e: none
```
